# Keller's reciprocity theorem for columnar two-phase films: two proofs: verification in Python

```python
"""Keller reciprocity for a columnar two-phase film.

Result under test: with scalar phase permittivities e1, e2 and a pattern
that depends on x, y only, the in-plane effective tensor T obeys
    T(interchanged) = e1*e2*T/det(T),
so on principal axes  T_xx(e1,e2) * T_yy(e2,e1) = e1*e2.
T is defined by mean(D) = T mean(E), D in units of eps0.  It is found here
by multilinear finite elements on a periodic cell, without using duality.
Permittivities are relative, lengths in nm, fields in MV/cm.
"""
import itertools
import numpy as np
from scipy.sparse import coo_matrix
from scipy.constants import epsilon_0


def conjugate_gradient(matrix, rhs, threshold):
    """Jacobi-preconditioned solver; the constant null vector is harmless."""
    inverse_diagonal = 1.0 / matrix.diagonal()
    u = np.zeros_like(rhs)
    residual = rhs.copy()
    if np.linalg.norm(residual) <= threshold:
        return u
    z = inverse_diagonal * residual
    direction = z.copy()
    rz = residual @ z
    for _ in range(6000):
        image = matrix @ direction
        step = rz / (direction @ image)
        u += step * direction
        residual -= step * image
        if np.linalg.norm(residual) <= threshold:
            return u
        z = inverse_diagonal * residual
        rz_new = residual @ z
        direction = z + (rz_new / rz) * direction
        rz = rz_new
    raise RuntimeError("conjugate gradient did not converge")


def respond(eps, lengths, axis):
    """Unit mean field along axis: mean D, element-centre E, fluctuation u.

    eps[k] is the diagonal permittivity component k in every element;
    E = unit vector + gradient of the periodic function u.
    """
    dim, shape = len(lengths), eps.shape[1:]
    steps = np.array(lengths) / np.array(shape)
    matrices = []
    for k in range(dim):
        product = np.ones((1, 1))
        for m in range(dim):
            if m == k:
                part = np.array([[1., -1.], [-1., 1.]]) / steps[m]
            else:
                part = np.array([[2., 1.], [1., 2.]]) * steps[m] / 6
            product = np.kron(product, part)
        matrices.append(product)
    corners = np.array(list(itertools.product((0, 1), repeat=dim)))
    ids = np.arange(np.prod(shape)).reshape(shape)
    nodes = np.stack([np.roll(ids, tuple(-c), tuple(range(dim))).ravel()
                      for c in corners], axis=1)
    flat = eps.reshape(dim, -1)
    local = sum(flat[k][:, None, None] * matrices[k] for k in range(dim))
    count = len(corners)
    rows = np.repeat(nodes, count, axis=1).ravel()
    cols = np.tile(nodes, (1, count)).ravel()
    stiffness = coo_matrix((local.ravel(), (rows, cols)),
                           shape=(ids.size, ids.size)).tocsr()
    ramps = corners * steps
    load = local @ ramps[:, axis]
    force = np.bincount(nodes.ravel(), weights=load.ravel(),
                        minlength=ids.size)
    u = conjugate_gradient(stiffness, -force, 1e-10 * np.linalg.norm(load))
    potential = ramps[:, axis][None, :] + u[nodes]
    flux = np.einsum('eab,eb->ea', local, potential)
    mean_d = (flux @ ramps).sum(axis=0) / np.prod(lengths)
    slopes = (2 * corners - 1) / (steps * 2 ** (dim - 1))
    field = (potential @ slopes).T.reshape((dim,) + shape)
    return mean_d, field, u.reshape(shape)


def two_phase(mask, inside, outside, dim=2):
    return np.stack([np.where(mask, inside, outside)] * dim).astype(float)


CELL = 6.0
AREA = (CELL, CELL)
COLUMN_X, COLUMN_Y = 5.0, 3.0
HIGH, LOW = 20.0, 3.9            # rough values: HfO2-like phase, SiO2
KELLER = HIGH * LOW


def column(n, shrink=0.0):
    """Rectangular column centred in the cell; shrink moves walls inward."""
    s = (np.arange(n) + 0.5) * CELL / n - CELL / 2
    return ((np.abs(s)[:, None] < COLUMN_X / 2 - shrink)
            & (np.abs(s)[None, :] < COLUMN_Y / 2 - shrink))


# ---- Keller product and pointwise dual field under grid refinement
grids = (48, 96, 192)
xx, yy_swapped, ratio, mismatch = [], [], [], []
for n in grids:
    eps = two_phase(column(n), HIGH, LOW)
    d_x, field_x, u_x = respond(eps, AREA, 0)
    d_y, field_y, _ = respond(two_phase(column(n), LOW, HIGH), AREA, 1)
    xx.append(d_x[0])
    yy_swapped.append(d_y[1])
    ratio.append(d_x[0] * d_y[1] / KELLER)
    displacement = eps * field_x
    rotated = np.stack([-displacement[1], displacement[0]]) / d_x[0]
    mismatch.append(np.sqrt(np.mean((rotated - field_y) ** 2)
                            / np.mean(field_y ** 2)))
    assert abs(d_x[1]) < 1e-6 and abs(d_y[0]) < 1e-6
    assert np.ptp(u_x[0]) < 1e-6      # mirror plane is an equipotential
# trial potentials overestimate both factors, so the product falls to 1
assert 0 < ratio[2] - 1 < 0.005
assert ratio[2] - 1 < 0.5 * (ratio[0] - 1)
assert mismatch[2] < 0.06 and mismatch[2] < 0.7 * mismatch[0]
lower_xx = KELLER / yy_swapped[2]
drop1, drop2 = xx[0] - xx[1], xx[1] - xx[2]
extrapolated = xx[2] - drop2 ** 2 / (drop1 - drop2)
assert lower_xx < extrapolated < xx[2]

fine = column(192)
yy = respond(two_phase(fine, HIGH, LOW), AREA, 1)[0][1]
xx_swapped = respond(two_phase(fine, LOW, HIGH), AREA, 0)[0][0]
second_ratio = yy * xx_swapped / KELLER
assert 0 < second_ratio - 1 < 0.005

# ---- pattern whose principal axes are oblique to x and y
i, j = np.indices((6, 6))
blocks = (i - j) % 6 < 3
blocks[0, 3] = True
oblique = np.kron(blocks, np.ones((32, 32), dtype=int)).astype(bool)
tensor = np.column_stack([respond(two_phase(oblique, HIGH, LOW), AREA, a)[0]
                          for a in (0, 1)])
swapped = np.column_stack([respond(two_phase(oblique, LOW, HIGH), AREA, a)[0]
                           for a in (0, 1)])
predicted = KELLER * tensor / np.linalg.det(tensor)
assert np.max(np.abs(predicted - swapped)) < 0.01 * np.max(swapped)
oblique_ratio = tensor[0, 0] * swapped[1, 1] / KELLER
oblique_factor = 1 / (1 - tensor[0, 1] ** 2 / (tensor[0, 0] * tensor[1, 1]))
assert abs(oblique_ratio - oblique_factor) < 0.01 and oblique_ratio > 1.03

# ---- laminate and checkerboard
layer = np.zeros((12, 12), dtype=bool)
layer[:4] = True
across = respond(two_phase(layer, HIGH, LOW), AREA, 0)[0][0]
along = respond(two_phase(layer, LOW, HIGH), AREA, 1)[0][1]
assert abs(across - 1 / (1 / (3 * HIGH) + 2 / (3 * LOW))) < 1e-6
assert abs(across * along / KELLER - 1) < 1e-7
checker = []
for n in (96, 192):
    half = np.arange(n) < n // 2
    board = half[:, None] ^ half[None, :]
    checker.append(respond(two_phase(board, HIGH, LOW), AREA, 0)[0][0])
errors = [c / np.sqrt(KELLER) - 1 for c in checker]
assert abs(errors[1]) < 0.02 and abs(errors[1]) < 0.6 * abs(errors[0])

# ---- normal component of through-going columns
fraction = COLUMN_X * COLUMN_Y / CELL ** 2
coarse = column(24)
through = np.repeat(coarse[:, :, None], 2, axis=2)
eps_through = two_phase(through, HIGH, LOW, 3)
zz = respond(eps_through, (CELL, CELL, 1.0), 2)[0][2]
assert abs(zz - (fraction * HIGH + (1 - fraction) * LOW)) < 1e-6
flat_xx = respond(two_phase(coarse, HIGH, LOW), AREA, 0)[0][0]
flat_yy = respond(two_phase(coarse, LOW, HIGH), AREA, 1)[0][1]
assert abs(respond(eps_through, (CELL, CELL, 1.0), 0)[0][0] - flat_xx) < 1e-6


# ---- neglected effect: finite film thickness, SiO2 above and below
def film_value(thickness, inside, outside, axis):
    """In-plane film permittivity from the excess over the outer SiO2."""
    spacer, dz = 8.0, 0.25
    total = thickness + spacer
    eps3 = np.full((3, 24, 24, round(total / dz)), LOW)
    film = two_phase(coarse, inside, outside, 3)
    eps3[..., :round(thickness / dz)] = film[..., None]
    mean = respond(eps3, (CELL, CELL, total), axis)[0][axis]
    return (mean * total - LOW * spacer) / thickness


THICKNESS = 4.0
thin_xx = film_value(THICKNESS, HIGH, LOW, 0) / flat_xx
thin_yy = film_value(THICKNESS, LOW, HIGH, 1) / flat_yy
thick_xx = film_value(4 * THICKNESS, HIGH, LOW, 0) / flat_xx
thick_yy = film_value(4 * THICKNESS, LOW, HIGH, 1) / flat_yy
assert min(thin_xx, thin_yy, thick_xx, thick_yy) > 1
assert thick_xx * thick_yy - 1 < 0.5 * (thin_xx * thin_yy - 1)


# ---- neglected effects: mixed rim and anisotropic columns
def pair_ratio(original, interchanged):
    """Keller product, relative to the two-phase value on the same grid."""
    value = (respond(original, AREA, 0)[0][0]
             * respond(interchanged, AREA, 1)[0][1])
    return value / KELLER / ratio[1]


outer, core = column(96), column(96, 0.5)
rim = outer & ~core


def rim_ratio(rim_value):
    first = two_phase(outer, HIGH, LOW)
    second = two_phase(outer, LOW, HIGH)
    first[:, rim] = rim_value
    second[:, rim] = rim_value
    return pair_ratio(first, second)


rim_mean = (HIGH + LOW) / 2
rim_effect = rim_ratio(rim_mean)
rim_harmless = rim_ratio(np.sqrt(KELLER))
assert abs(rim_harmless - 1) < 0.01 and rim_effect > rim_harmless + 0.01

ANISOTROPY = 0.10
anisotropic = []
for sign in (1, -1):
    parts = (HIGH * (1 + sign * ANISOTROPY), HIGH * (1 - sign * ANISOTROPY))
    first = np.stack([np.where(outer, p, LOW) for p in parts])
    second = np.stack([np.where(outer, LOW, p) for p in parts])
    anisotropic.append(pair_ratio(first, second))

# ---- neglected effects: local field, leakage, temperature
VOLTAGE, SPAN = 1.0, 18.0
applied = VOLTAGE / SPAN * 10                 # V/nm to MV/cm
patches = field_x.reshape(2, 12, 16, 12, 16).mean(axis=(2, 4))
strength = applied * np.hypot(patches[0], patches[1])
patch_mask = column(12)
peak_low = strength[~patch_mask].max()
peak_high = strength[patch_mask].max()
BREAK_LOW, BREAK_HIGH = 10.0, 4.0             # rough values, MV/cm
assert peak_low < BREAK_LOW and peak_high < BREAK_HIGH
LEAK_CURRENT, LEAK_FIELD = 1e-2, 1.0          # rough: A/cm2 at MV/cm
conductivity = LEAK_CURRENT * 1e4 / (LEAK_FIELD * 1e8)
FREQUENCY = 1e9
loss = conductivity / (2 * np.pi * FREQUENCY * epsilon_0 * xx[2])
WARMING, COEFFICIENT = 60.0, 1e-4             # K; rough relative change per K
warm_shift = COEFFICIENT * WARMING
warm = HIGH * (1 + warm_shift)
warm_ratio = (respond(two_phase(outer, warm, LOW), AREA, 0)[0][0]
              * respond(two_phase(outer, LOW, warm), AREA, 1)[0][1]
              / (warm * LOW))
assert abs(warm_ratio - 1) < 0.01

print(f"Phase permittivities: column {HIGH:.1f}, matrix {LOW:.1f}")
print(f"Cell {CELL:.0f} x {CELL:.0f} nm, column {COLUMN_X:.0f} x "
      f"{COLUMN_Y:.0f} nm, area fraction {fraction:.4f}")
print(f"Product of phase permittivities: {KELLER:.2f}")
for k, n in enumerate(grids):
    print(f"Grid {n}: eps_xx {xx[k]:.4f}, interchanged eps_yy "
          f"{yy_swapped[k]:.4f}, product/(e1 e2) {ratio[k]:.5f}")
    print(f"Grid {n}: rms mismatch of rotated D and dual E "
          f"{100 * mismatch[k]:.2f} %")
print(f"Bounds on eps_xx: {lower_xx:.4f} to {xx[2]:.4f}")
print(f"eps_xx extrapolated in grid: {extrapolated:.4f}")
print(f"eps_xx as absolute permittivity: {epsilon_0 * xx[2] * 1e12:.2f} pF/m")
print(f"eps_yy {yy:.4f}, interchanged eps_xx {xx_swapped:.4f}, "
      f"product/(e1 e2) {second_ratio:.5f}")
print(f"Oblique pattern: xx {tensor[0, 0]:.4f}, yy {tensor[1, 1]:.4f}, "
      f"xy {tensor[0, 1]:.4f}")
print(f"Oblique interchanged: xx {swapped[0, 0]:.4f}, yy "
      f"{swapped[1, 1]:.4f}, xy {swapped[0, 1]:.4f}")
print(f"Oblique predicted: xx {predicted[0, 0]:.4f}, yy "
      f"{predicted[1, 1]:.4f}, xy {predicted[0, 1]:.4f}")
print(f"Oblique xx*yy product/(e1 e2): {oblique_ratio:.4f}, "
      f"predicted factor {oblique_factor:.4f}")
print(f"Laminate (1/3 high): across {across:.4f}, "
      f"interchanged along {along:.4f}")
print(f"Checkerboard: grid 96 {checker[0]:.4f}, grid 192 {checker[1]:.4f}, "
      f"sqrt(e1 e2) {np.sqrt(KELLER):.4f}")
print(f"Normal component eps_zz: {zz:.4f}")
print(f"Equivalent oxide thickness of {THICKNESS:.0f} nm film: "
      f"{THICKNESS * LOW / zz:.3f} nm")
print(f"Film {THICKNESS:.0f} nm: eps_xx raised {100 * (thin_xx - 1):.2f} %, "
      f"interchanged eps_yy raised {100 * (thin_yy - 1):.2f} %")
print(f"Film {THICKNESS:.0f} nm: product raised "
      f"{100 * (thin_xx * thin_yy - 1):.2f} %")
print(f"Film {4 * THICKNESS:.0f} nm: product raised "
      f"{100 * (thick_xx * thick_yy - 1):.2f} %")
print(f"Rim 0.5 nm, permittivity {rim_mean:.2f}: product changed "
      f"{100 * (rim_effect - 1):+.2f} %")
print(f"Rim 0.5 nm, permittivity {np.sqrt(KELLER):.2f}: product changed "
      f"{100 * (rim_harmless - 1):+.2f} %")
print(f"Column anisotropy {100 * ANISOTROPY:.0f} %, larger along x: product "
      f"changed {100 * (anisotropic[0] - 1):+.2f} %")
print(f"Column anisotropy {100 * ANISOTROPY:.0f} %, larger along y: product "
      f"changed {100 * (anisotropic[1] - 1):+.2f} %")
print(f"Applied field ({VOLTAGE:.0f} V over {SPAN:.0f} nm): "
      f"{applied:.3f} MV/cm")
print(f"Peak 0.5 nm patch field: matrix {peak_low:.2f} MV/cm, "
      f"column {peak_high:.2f} MV/cm")
print(f"Rough breakdown fields: matrix {BREAK_LOW:.0f} MV/cm, "
      f"column {BREAK_HIGH:.0f} MV/cm")
print(f"Rough leakage input: {LEAK_CURRENT:.2g} A/cm2 at "
      f"{LEAK_FIELD:.0f} MV/cm")
print(f"Leakage loss tangent at 1 GHz: {loss:.2e}")
print(f"Frequency where loss tangent is 1: {loss * FREQUENCY:.0f} Hz")
print(f"Warming {WARMING:.0f} K at {COEFFICIENT:.0e} per K: e1 e2 shifts "
      f"{100 * warm_shift:.2f} %")
print(f"Warm product/(warm e1 e2), grid 96: {warm_ratio:.5f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Phase permittivities: column 20.0, matrix 3.9
Cell 6 x 6 nm, column 5 x 3 nm, area fraction 0.4167
Product of phase permittivities: 78.00
Grid 48: eps_xx 8.2826, interchanged eps_yy 9.4263, product/(e1 e2) 1.00096
Grid 48: rms mismatch of rotated D and dual E 1.14 %
Grid 96: eps_xx 8.2801, interchanged eps_yy 9.4232, product/(e1 e2) 1.00033
Grid 96: rms mismatch of rotated D and dual E 0.66 %
Grid 192: eps_xx 8.2793, interchanged eps_yy 9.4222, product/(e1 e2) 1.00011
Grid 192: rms mismatch of rotated D and dual E 0.38 %
Bounds on eps_xx: 8.2783 to 8.2793
eps_xx extrapolated in grid: 8.2788
eps_xx as absolute permittivity: 73.31 pF/m
eps_yy 6.2925, interchanged eps_xx 12.3963, product/(e1 e2) 1.00006
Oblique pattern: xx 9.4425, yy 9.4425, xy 2.0430
Oblique interchanged: xx 8.6695, yy 8.6695, xy 1.8759
Oblique predicted: xx 8.6662, yy 8.6662, xy 1.8750
Oblique xx*yy product/(e1 e2): 1.0495, predicted factor 1.0491
Laminate (1/3 high): across 5.3303, interchanged along 14.6333
Checkerboard: grid 96 8.8656, grid 192 8.8480, sqrt(e1 e2) 8.8318
Normal component eps_zz: 10.6083
Equivalent oxide thickness of 4 nm film: 1.471 nm
Film 4 nm: eps_xx raised 3.38 %, interchanged eps_yy raised 3.68 %
Film 4 nm: product raised 7.19 %
Film 16 nm: product raised 1.79 %
Rim 0.5 nm, permittivity 11.95: product changed +13.38 %
Rim 0.5 nm, permittivity 8.83: product changed -0.02 %
Column anisotropy 10 %, larger along x: product changed -1.63 %
Column anisotropy 10 %, larger along y: product changed +0.54 %
Applied field (1 V over 18 nm): 0.556 MV/cm
Peak 0.5 nm patch field: matrix 1.57 MV/cm, column 0.38 MV/cm
Rough breakdown fields: matrix 10 MV/cm, column 4 MV/cm
Rough leakage input: 0.01 A/cm2 at 1 MV/cm
Leakage loss tangent at 1 GHz: 2.17e-06
Frequency where loss tangent is 1: 2171 Hz
Warming 60 K at 1e-04 per K: e1 e2 shifts 0.60 %
Warm product/(warm e1 e2), grid 96: 1.00033
ALL CHECKS PASSED
```
